\section*{Electronic polarizability of water from its refractive index and density}

\section*{Problem}

Liquid water near room temperature has refractive index $n=1.333$ and density $\rho=0.997\ \mathrm{g/cm^3}$. Its molar mass is $M=18.015\ \mathrm{g/mol}$. Find the electronic polarizability of one water molecule, expressed as a volume in cubic angstrom.

The index is the usual value for yellow sodium light, of wavelength 589 nm. At this wavelength water is treated as transparent and non-magnetic. The polarizability $\alpha$ is defined by $\mathbf p=\alpha\mathbf E_{\rm loc}$, where $\mathbf p$ is the induced dipole moment and $\mathbf E_{\rm loc}$ is the field that acts on the molecule. A real molecule responds differently along its different axes; $\alpha$ denotes the average over orientations. In SI units the polarizability volume is
\begin{equation}
\alpha'=\frac{\alpha}{4\pi\varepsilon_0}.
\end{equation}

\section*{A tempting solution}

The number of molecules per volume is
\begin{align}
N&=\frac{\rho N_A}{M}
=\frac{0.997\times 6.02214\times10^{23}}{18.015}\ \mathrm{cm^{-3}}\nonumber\\
&=3.3328\times10^{22}\ \mathrm{cm^{-3}}
=0.033328\ \text{\AA}^{-3},
\end{align}
since $1\ \mathrm{cm^3}=10^{24}\ \text{\AA}^3$.

For a non-magnetic transparent medium the relative permittivity at the frequency of the light is $\varepsilon_r=n^2$. The polarization, which is the dipole moment per volume, is therefore
\begin{equation}
\mathbf P=\varepsilon_0(n^2-1)\mathbf E. \label{eq:macro}
\end{equation}
There are $N$ dipoles per volume, so one writes $\mathbf P=N\alpha\mathbf E$. Comparison with Eq.~\eqref{eq:macro} gives $N\alpha=\varepsilon_0(n^2-1)$, and division by $4\pi\varepsilon_0N$ gives
\begin{equation}
\alpha'_{\rm wrong}=\frac{n^2-1}{4\pi N}
=\frac{0.776889}{4\pi\times0.033328}\ \text{\AA}^3
=1.855\ \text{\AA}^3 .
\end{equation}

\section*{Where it fails}

The number density and Eq.~\eqref{eq:macro} are sound. The fault lies in $\mathbf P=N\alpha\mathbf E$. The macroscopic field $\mathbf E$ is an average over a volume that holds many molecules, including the space inside them. A molecule is polarized by the field of everything except itself, at the place where it sits. The average also counts the molecule's own field, which does not act on the molecule itself. The two fields therefore differ, by an amount that grows with the polarization and matters in a dense medium.

\section*{The field that acts on a molecule}

Let $\mathbf P$ be uniform and point along $z$. Around the chosen molecule imagine a sphere of radius $R$, much larger than the molecular spacing and much smaller than the wavelength. The mean spacing is $N^{-1/3}=3.107\ \text{\AA}$, about 0.3 nm, so there is room between the two lengths. Matter outside the sphere is treated as a continuum, and matter inside it as separate molecules.

\paragraph{Outside the sphere.} Remove the inner matter while keeping the outer polarization frozen. The field at the centre is then $\mathbf E$ plus the field of the charge exposed on the spherical wall. The normal pointing out of the remaining matter is directed towards the centre, $\hat{\mathbf n}=-\hat{\mathbf r}$, so the surface charge density is
\begin{equation}
\sigma=\mathbf P\cdot\hat{\mathbf n}=-P\cos\theta .
\end{equation}
A wall element $dA$ at direction $\hat{\mathbf r}$ produces at the centre a field along $-\hat{\mathbf r}$ times its charge. The $z$ component carries a second factor $-\cos\theta$, and the two minus signs cancel:
\begin{align}
E_{\rm wall}
&=\int\frac{(-P\cos\theta)(-\cos\theta)}{4\pi\varepsilon_0R^2}\,dA \nonumber\\
&=\frac{P}{4\pi\varepsilon_0}\int_0^{2\pi}d\phi\int_0^{\pi}\cos^2\theta\,\sin\theta\,d\theta \nonumber\\
&=\frac{P}{4\pi\varepsilon_0}\,(2\pi)\left(\frac23\right)
=\frac{P}{3\varepsilon_0}.
\end{align}
Here $dA=R^2\sin\theta\,d\theta\,d\phi$ has removed $R$ from the result. The components perpendicular to $z$ vanish on integration over $\phi$.

\paragraph{Inside the sphere.} A neighbour with dipole $p$ along $z$, at distance $r$ and polar angle $\theta$, contributes
\begin{equation}
E_z=\frac{p\,(3\cos^2\theta-1)}{4\pi\varepsilon_0r^3}.
\end{equation}
In a liquid all directions to a neighbour are equally likely, so the mean of $\cos^2\theta$ is $1/3$ and the mean of $3\cos^2\theta-1$ is zero. The perpendicular components contain $\cos\phi$ or $\sin\phi$ and also average to zero. This step assumes that the neighbours carry equal dipoles, whatever their distance and direction. With that assumption,
\begin{equation}
\mathbf E_{\rm loc}=\mathbf E+\frac{\mathbf P}{3\varepsilon_0}. \label{eq:loc}
\end{equation}
This is the Lorentz local field. It is a mean-field result: each molecule is given the average environment.

\section*{The right solution}

Insert Eq.~\eqref{eq:macro} into Eq.~\eqref{eq:loc}:
\begin{equation}
\mathbf E_{\rm loc}=\left(1+\frac{n^2-1}{3}\right)\mathbf E
=\frac{n^2+2}{3}\,\mathbf E. \label{eq:ratio}
\end{equation}
The molecular response is $\mathbf P=N\alpha\mathbf E_{\rm loc}$. Writing both sides in terms of $\mathbf E$ and cancelling it gives
\begin{equation}
\varepsilon_0(n^2-1)=N\alpha\,\frac{n^2+2}{3}.
\end{equation}
Division by $\varepsilon_0(n^2+2)$, followed by $\alpha=4\pi\varepsilon_0\alpha'$, yields the Lorentz--Lorenz equation
\begin{equation}
\frac{n^2-1}{n^2+2}=\frac{N\alpha}{3\varepsilon_0}=\frac{4\pi}{3}N\alpha'. \label{eq:LL}
\end{equation}
Now $n^2=1.776889$, so the left side is $0.776889/3.776889=0.205695$. The remaining factor is $3/(4\pi N)=7.1631\ \text{\AA}^3$. Hence
\begin{equation}
\alpha'=\frac{3}{4\pi N}\,\frac{n^2-1}{n^2+2}
=7.1631\times0.205695\ \text{\AA}^3
=1.473\ \text{\AA}^3 .
\end{equation}
This equals $9.94\,a_0^3$, or $\alpha=1.639\times10^{-40}\ \mathrm{C\,m^2/V}$.

The first attempt was too large by 25.9\% of the right value. Equation~\eqref{eq:ratio} accounts for this excess: $(n^2+2)/3=1.259$ is the ratio of the local to the macroscopic field. The tempting solution attributed the stronger field to a softer molecule.

\section*{Dilute and dense limits}

Let $x=4\pi N\alpha'/3$. Equation~\eqref{eq:LL} reads $n^2-1=x(n^2+2)$. Collecting the terms in $n^2$ gives $n^2(1-x)=1+2x$, so
\begin{equation}
n^2=\frac{1+2x}{1-x}.
\end{equation}
For a dilute vapour $x\ll1$, and expansion to first order gives $n^2\approx1+3x=1+4\pi N\alpha'$. This is the formula of the tempting solution, which is therefore correct to leading order in the density. Its relative excess, $(n^2-1)/3$, vanishes with the density.

As $x\to1$ the predicted index diverges: the dipoles would sustain one another without an applied field. Long before that point, a description by independent point dipoles in an average field is doubtful. Water, with $x=0.206$, is well below the divergence, but not dilute.

\section*{A second trap: the static permittivity}

The static relative permittivity of water is roughly 80. Using it in place of $n^2$ gives
\begin{equation}
7.1631\times\frac{80-1}{80+2}\ \text{\AA}^3=6.90\ \text{\AA}^3,
\end{equation}
which is not an electronic polarizability. In a static field the permanent dipoles of the molecules also turn, whereas they cannot follow the oscillation of visible light. Nor is 6.90 \AA$^3$ a sound value for the total response, because the derivation contains induced dipoles alone. The fraction $(\varepsilon_r-1)/(\varepsilon_r+2)$ approaches 1 for any large permittivity, so the result lies close to $3/(4\pi N)$ and reflects mainly the density.

\section*{How many digits are meaningful?}

First consider the rounding of the data. Taking the logarithm of $\alpha'$ and differentiating with respect to $n$ at fixed density gives
\begin{align}
\frac{1}{\alpha'}\frac{d\alpha'}{dn}
&=\frac{2n}{n^2-1}-\frac{2n}{n^2+2}
=\frac{2n\left[(n^2+2)-(n^2-1)\right]}{(n^2-1)(n^2+2)}\nonumber\\
&=\frac{6n}{(n^2-1)(n^2+2)} .
\end{align}
An index uncertain by $0.0005$ thus changes $\alpha'$ by 0.136\%. Since $\alpha'\propto1/\rho$ at fixed $n$, a density uncertain by $0.0005\ \mathrm{g/cm^3}$ changes it by 0.050\%. Together these amount to at most about $0.003\ \text{\AA}^3$. Within the Lorentz model, the data support $1.47\ \text{\AA}^3$.

\paragraph{Unequal dipoles.} In a liquid the surroundings differ from molecule to molecule, and so do the induced dipoles. To size this effect, hard spheres of rough diameter 2.7 \AA, each with a polarizable point at its centre, were placed at water's density in a periodic box. The coupled equations for the dipoles were solved for 60 random arrangements of 64 spheres. With the polarizability found above, the index comes out as 1.3365. Recovering 1.333 requires $1.460\ \text{\AA}^3$, which is 0.9\% lower. On a cubic lattice, where symmetry makes all dipoles equal, the same equations return 1.333.

The sign of the shift can be derived. Let $T_{ij}$ give the field at molecule $i$ due to dipole $j$ and its periodic images, leaving out their average over the box, which is already part of the macroscopic field $\mathbf E$. At fixed $\mathbf E$ the induced dipoles minimize
\begin{equation}
U=\sum_i\frac{p_i^2}{2\alpha}-\frac12\sum_{i,j}\mathbf p_i\cdot T_{ij}\mathbf p_j-\mathbf E\cdot\sum_i\mathbf p_i ,
\end{equation}
because setting the derivative with respect to $\mathbf p_i$ to zero gives $\mathbf p_i=\alpha(\mathbf E+\sum_jT_{ij}\mathbf p_j)$. This stationary point is a minimum if the quadratic part of $U$ is positive, that is, if $\alpha$ times every eigenvalue of $T$ is below 1; the program checks this for each arrangement. Taking the scalar product of this condition with $\mathbf p_i/\alpha$ and summing over $i$ shows that the first two terms of $U$ add up to $\frac12\mathbf E\cdot\sum_i\mathbf p_i$. The minimum is therefore $U=-\frac12\mathbf E\cdot\sum_i\mathbf p_i$. If the dipoles are forced to be equal, the minimum in a large isotropic sample is the Lorentz result. Releasing this constraint can lower $U$ but not raise it, so the total moment grows or stays the same. A given index then needs a smaller polarizability, or at most the same one.

\paragraph{Frequency.} The value found belongs to light of photon energy 2.105 eV. A time-dependent Hartree--Fock calculation for an isolated molecule with fixed nuclei, in the aug-cc-pVDZ basis, gives a mean polarizability of $1.230\ \text{\AA}^3$ at this energy and $1.211\ \text{\AA}^3$ for a static field. The optical value is higher by 1.6\% of the static one. If the same ratio holds in the liquid, the static electronic value is about $1.45\ \text{\AA}^3$. The absolute values are less settled than this ratio: a second set of diffuse basis functions raises both by about 5\%, to $1.289$ and $1.267\ \text{\AA}^3$, while the excess becomes 1.7\%. They still lie well below the value obtained from the index. The calculation also leaves out electron correlation and the liquid surroundings; the separate shares of these two omissions were not determined.

\paragraph{The real liquid.} The index and density used here are ordinary values for water near room temperature. Real water breaks the assumption of equal point dipoles in isotropic surroundings: its molecules have extended charge clouds and form directed hydrogen bonds. The hard-sphere model suggests a reduction of about one per cent from disorder, ranging from 0.5\% to 1.6\% as the assumed diameter goes from 2.9 to 2.5 \AA. It contains neither of these features, and their effect is not sized here. The result $1.47\ \text{\AA}^3$ is therefore best read as an effective polarizability of a molecule in the liquid at 589 nm, defined through the Lorentz field. The numerical output lists the values for the 2.7 \AA\ spheres and the aug-cc-pVDZ basis.

\section*{Computed results}
\begin{verbatim}
refractive index n: 1.333
density: 0.997 g/cm^3
molar mass: 18.015 g/mol
Avogadro constant: 6.022141e+23 1/mol
number density: 3.3328e+22 1/cm^3
number density N: 0.033328 1/angstrom^3
mean spacing N^(-1/3): 3.107 angstrom
n^2: 1.776889
n^2 - 1: 0.776889
n^2 + 2: 3.776889
(n^2-1)/(n^2+2): 0.205695
3/(4 pi N): 7.1631 angstrom^3
polarizability volume: 1.4734 angstrom^3
polarizability: 9.943 a0^3
SI polarizability: 1.6394e-40 C m^2/V
cavity field / [P/(4 pi eps0)], integrated: 4.188790
same factor from cubic dipole sum: 4.188790
4 pi/3: 4.188790
index returned by cubic coupled dipoles: 1.333000
index rounding half-width: 0.0005
resulting error in polarizability: 0.136 %
density rounding half-width: 0.0005 g/cm^3
resulting error in polarizability: 0.050 %
without local field: 1.855 angstrom^3
excess without local field: 25.9 %
rough static relative permittivity: 80
wrong value from static permittivity: 6.90 angstrom^3
hard-sphere diameter (rough): 2.7 angstrom
spheres per box: 64; arrangements: 60
disordered liquid, equal-dipole factor: 4.188790
disordered liquid, index at derived value: 1.3365
disordered liquid, fitted polarizability: 1.4599 angstrom^3
its sampling standard error: 0.0002 angstrom^3
shift due to disorder: -0.92 %
wavelength: 589 nm
photon energy: 2.105 eV
molecule geometry (rough): 0.96 angstrom, 104.5 degrees
Hartree-Fock static mean: 1.2105 angstrom^3
Hartree-Fock optical mean: 1.2302 angstrom^3
Hartree-Fock static xx, yy, zz: 1.347, 1.087, 1.198 angstrom^3
finite-field check of zz: 1.198 angstrom^3
optical excess over static: 1.63 %
static estimate from derived value: 1.450 angstrom^3
\end{verbatim}
